# Why blocking hydrogen counts twice

**Student:** The claim is that an adsorbed intermediate $n$ has thermodynamic rate control $X_n=-\sigma\theta_n$, where $\theta_n$ is its coverage and $\sigma$ the number of sites under the rate-determining transition state. In ethylene hydrogenation on hydrogen-covered palladium, hydrogen is a reactant. How can binding it more strongly slow the reaction?

**Lecturer:** Let us fix the definition first. Every surface state $i$, whether adsorbate, transition state or vacancy, has a standard molar free energy $G_i$, without the configurational term that depends on coverage. Put $g_i=G_i/RT$ and define

$$X_i=-\left(\frac{\partial \ln r}{\partial g_i}\right)_{g_{j\neq i},\,T,\,\text{gas}} .$$

Here $r>0$ is the net steady-state rate per site. A positive $X_i$ means that stabilising state $i$ alone raises the rate.

**Student:** And the premises about the surface?

**Lecturer:** There are five.

1. All sites are equivalent, and adsorbates are randomly mixed (mean field).
2. The $g_i$ do not depend on coverage.
3. Each adsorbate fills one site. We shall relax this later.
4. One step is rate-determining, and its transition state fills $\sigma$ sites. Every other step is in quasi-equilibrium.
5. Rate constants follow transition-state theory, with a prefactor $A$ that does not depend on any $g_i$.

For the gases, let $m$ denote the chemical potential divided by $RT$, with the pressure included. Write v for a vacancy, E for adsorbed ethylene and Y for adsorbed ethyl. The model mechanism is

$$\mathrm{H_2+2v\rightleftharpoons 2H},\qquad \mathrm{C_2H_4+v\rightleftharpoons E},$$
$$\mathrm{E+H\rightleftharpoons Y+v},\qquad \mathrm{Y+H\rightleftharpoons C_2H_6+2v}.$$

I take the last step as rate-determining, so $\sigma=2$ here.

## From coverages to the rate

**Student:** Then the rate contains $\theta_Y\theta_H$. More hydrogen, more rate.

**Lecturer:** That product is multiplied by a rate constant that also contains $g_H$. Let us work out both. Equal forward and backward rates in the first three steps give

$$\frac{\theta_H^2}{\theta_v^2}=e^{-(2g_H-2g_v-m_{H_2})},\qquad \frac{\theta_E}{\theta_v}=e^{-(g_E-g_v-m_{E})},$$
$$\frac{\theta_Y\theta_v}{\theta_E\theta_H}=e^{-(g_Y+g_v-g_E-g_H)},$$

where $m_E$ belongs to gaseous ethylene. Take the square root of the first relation, and insert the first two into the third. All three adsorbates then obey one formula:

$$\theta_j=a_j\theta_v,\qquad a_j=e^{-(g_j-g_v-m_j)}, \tag{1}$$

with $m_H=m_{H_2}/2$ and $m_Y=m_E+m_{H_2}/2$. The site balance $\theta_v+\sum_j\theta_j=1$ gives

$$\theta_v=\frac{1}{1+\sum_j a_j}. \tag{2}$$

**Student:** Now the slow step.

**Lecturer:** Its forward rate is

$$r_f=A\,e^{-(g_T-g_Y-g_H)}\,\theta_Y\theta_H ,$$

where T labels the transition state. Strengthening hydrogen binding lowers $g_H$, which raises the barrier from the adsorbed reactants. Insert (1) for both coverages:

$$r_f=A\,e^{-(g_T-2g_v-m_E-m_{H_2})}\,\theta_v^2 .$$

The explicit $g_H$ has cancelled. The gain in $\theta_H/\theta_v$ is offset by the loss in the rate constant. What remains is the probability of finding two vacancies on which to assemble the transition state from the gas.

**Student:** You have ignored the reverse reaction.

**Lecturer:** Its rate is $r_b=A\,e^{-(g_T-2g_v-m_P)}\theta_v^2$, where $m_P$ belongs to gaseous ethane. It has the same dependence on the surface energies, so the net rate is

$$r=A\,e^{-(g_T-2g_v-m_E-m_{H_2})}\,\theta_v^2\,(1-z),\qquad z=e^{m_P-m_E-m_{H_2}} .$$

The factor $1-z$ contains gas properties alone, and $r>0$ requires $z<1$.

**Student:** That is for two sites. Where does a general $\sigma$ come from?

**Lecturer:** Equation (1) can be written $g_j+\ln\theta_j=g_v+\ln\theta_v+m_j$. It also holds for a vacancy, with $m_v=0$. The reactants of the slow step fill the same $\sigma$ sites as its transition state. Summing over them, and adding any gas molecule that enters directly, replaces the reactant terms by $\sigma(g_v+\ln\theta_v)+m_R$, where $m_R$ is the total for the gases consumed in building the transition state. The products also fill $\sigma$ sites, counting the vacancies they leave, so the reverse rate has the same surface factor. Therefore

$$\ln r=\text{const}-g_T+\sigma g_v+\sigma\ln\theta_v , \tag{3}$$

where the constant depends on the gas, the temperature and $A$.

## The derivative

**Student:** So the intermediate enters through $\theta_v$.

**Lecturer:** Yes. From (1), $\partial a_n/\partial g_n=-a_n$, and the other $a_j$ do not change. Equation (2) then gives

$$\frac{\partial\ln\theta_v}{\partial g_n}=\frac{a_n}{1+\sum_j a_j}=\theta_n .$$

By (3), $\partial\ln r/\partial g_n=\sigma\theta_n$, and the definition of $X_n$ supplies the minus sign:

$$\boxed{X_n=-\sigma\,\theta_n}$$

Equation (3) also gives $X_T=1$ at once. The transition states of the quasi-equilibrated steps do not appear in (3), so their $X$ is zero.

**Student:** I object to holding $g_T$ fixed. The transition state contains a hydrogen atom bound to the same metal. Weaken one and you weaken the other.

**Lecturer:** Then combine two partial derivatives. Let $g_H$ rise by $s$ and $g_T$ by $\lambda s$, with all else fixed. At $s=0$,

$$\frac{d\ln r}{ds}=-X_H-\lambda X_T=\sigma\theta_H-\lambda .$$

Weakening hydrogen speeds up the reaction if $\lambda<\sigma\theta_H$ and slows it if $\lambda>\sigma\theta_H$. The coefficient $X_H$ keeps its value; the correlation adds a second term.

## The vacancy and the sum rule

**Student:** You gave the vacancy a free energy. Surely an empty site is the zero of the scale.

**Lecturer:** You may set $g_v=0$ after differentiating. Before that, it is a variable like the others. Raising $g_v$ raises every $a_j$, with $\partial a_j/\partial g_v=a_j$, so

$$\frac{\partial\ln\theta_v}{\partial g_v}=-\sum_j\theta_j=-(1-\theta_v).$$

Equation (3) then yields $\partial\ln r/\partial g_v=\sigma-\sigma(1-\theta_v)=\sigma\theta_v$, hence $X_v=-\sigma\theta_v$. The vacancy obeys the same law as the adsorbates. Now weight each state by its site number $n_i$:

$$\sum_i n_iX_i=\sigma\cdot1-\sigma\sum_j\theta_j-\sigma\theta_v=0 .$$

**Student:** That could be an accident of having a single slow step.

**Lecturer:** Then drop premises 3 and 4. Take any network of elementary steps, and assume that its steady state varies smoothly with the energies. Shift every surface state, including transition states and vacancies, by its site number times a constant:

$$g_i\to g_i+n_i c .$$

Gas species have $n=0$ and stay put. In each elementary step, the surface reactants $j$, vacancies included, fill as many sites as the transition state. The exponent of the forward rate constant therefore changes by

$$-\Big(n_T-\sum_{j}n_j\Big)c=0 .$$

The products fill the same number of sites, so the reverse constant is unchanged too. The steady-state equations contain the energies through these constants, and the site balance contains no energies. Hence the same steady state survives the shift, and $r$ is independent of $c$. The chain rule at $c=0$ gives

$$0=\frac{d\ln r}{dc}=\sum_i n_i\frac{\partial\ln r}{\partial g_i}=-\sum_i n_iX_i ,$$

$$\boxed{\sum_i n_iX_i=0}$$

with the sum over transition states, intermediates and the vacancy.

**Student:** Show me a case without quasi-equilibrium.

**Lecturer:** Let a gas B adsorb reversibly on one site, with constants $k_1$ and $k_{-1}$. Let adsorbed B then react irreversibly with a neighbouring vacancy, with constant $k_2$, and leave two empty sites. The two transition states fill one and two sites. With gas factors and prefactors set to one,

$$k_1=e^{-(g_1-g_v)},\quad k_{-1}=e^{-(g_1-g_B)},\quad k_2=e^{-(g_2-g_B-g_v)} .$$

Under the shift, the exponents change by $-(c-c)$, $-(c-c)$ and $-(2c-c-c)$, all zero. With $\theta_v=1-\theta_B$, the steady state satisfies

$$k_2\theta_B^2-(k_1+k_{-1}+k_2)\theta_B+k_1=0 .$$

The left side is $k_1>0$ at $\theta_B=0$ and $-k_{-1}<0$ at $\theta_B=1$, so this quadratic has one root between them, the smaller one. The rate $r=k_2\theta_B(1-\theta_B)$ is thus fixed by the three unchanged constants, and $X_1+2X_2+X_B+X_v=0$.

## Adsorbates that fill several sites

**Student:** Suppose ethylene sits on two sites. Does $X_E=-\sigma\theta_E$ survive?

**Lecturer:** It needs a correction. Restore premise 4, and let $c_j$ be the number of adsorbates $j$ per site, each filling $n_j$ sites. Mean-field equilibrium gives $c_j=b_j\theta_v^{n_j}$ with $b_j=e^{-(g_j-n_jg_v-m_j)}$. The site balance is $\theta_v+\sum_jn_jc_j=1$. Differentiate it with respect to $g_n$, writing $L=\partial\ln\theta_v/\partial g_n$:

$$\theta_vL+\sum_jn_j^2c_jL-n_nc_n=0 .$$

The reactants of the slow step still fill $\sigma$ sites in total, so (3) stands, and

$$X_n=-\sigma\,\frac{n_nc_n}{\theta_v+\sum_jn_j^2c_j} .$$

The numerator holds the fraction of sites covered by $n$. If every $n_j=1$, the denominator is the site balance and equals 1, which restores $X_n=-\sigma\theta_n$. If a multi-site adsorbate is present, the denominator exceeds 1, and the simple formula overstates the magnitude. The sum rule holds in both cases.

## Numbers for a hydrogen-covered surface

**Student:** Give me a case with numbers, then.

**Lecturer:** Take a model of hydrogen-covered palladium with the four-step mechanism above, single-site adsorbates and $\sigma=2$, at 300 K. Let $\Delta G_j=RT(g_j-g_v-m_j)$ be the free energy of forming adsorbate $j$ from the gas at its working pressures. I assume −8 kJ/mol for hydrogen, −2 kJ/mol for ethylene and 3 kJ/mol for ethyl. These are model parameters, so the results belong to the model.

Equation (1) gives $a_H=$ 24.7, $a_E=$ 2.23 and $a_Y=$ 0.300. Equation (2) and $X_n=-2\theta_n$ then give:

| State | Sites filled | Coverage | $X$ |
|---|---|---|---|
| H | 1 | 0.875 | −1.75 |
| Ethylene | 1 | 0.0789 | −0.158 |
| Ethyl | 1 | 0.0106 | −0.0213 |
| Vacancy | 1 | 0.0354 | −0.0708 |
| Slow transition state | 2 | – | 1 |

The four single-site entries of $X$ add up to $-2$, and the transition state contributes $2\cdot1$, so the weighted sum vanishes.

**Student:** So if I weaken hydrogen binding by 1 kJ/mol and hold every other state fixed, I multiply the rate by $e^{-X_H\,\delta/RT}$, with $\delta$ the weakening?

**Lecturer:** That extrapolation gives a factor of 2.02. But $\theta_H$ falls as you weaken the binding, so the slope falls too. Integrating $d\ln r=2\theta_H\,dg_H$ along the way gives

$$\frac{r'}{r}=\left(\frac{1+a_H+a_E+a_Y}{1+a_He^{-\delta/RT}+a_E+a_Y}\right)^2 ,$$

which is 1.98, below your estimate. Hydrogen covers more than half of this model surface, and the slow transition state needs two vacancies, so the rate control of hydrogen is $X_H=$ −1.75.